**Screening and plasma oscillation of a relativistic electron gas**

For a degenerate Dirac electron gas in mean field, the program tests k_s² = 4kFη/π and ω_p² = 4πn/η in Hartree atomic units. Here kF is the Fermi wavevector, n = kF³/(3π²) the density, β = kF/c and η = √(1 + β²). It integrates the RPA dielectric function with Dirac spinor overlaps, whose closed forms are compared with diagonalization of the 4×4 Hamiltonian at one pair of wavevectors. Assertions cover the static limit, the kinetic dielectric function at one frequency, the plasmon root and its dispersion coefficient 9/5, for four densities. Others cover the inverse mass of a displaced Fermi sphere, the small effect of blocked pair transitions and, at β = 1, a nonlinear Thomas-Fermi screening problem. At β = 1 the output gives a screening length of 3.37 pm and a plasmon energy of 23.9 keV. At the metallic density rs = 3, k_s exceeds kF, so Thomas-Fermi screening is only qualitative there. Exchange, correlation and the polarization of the empty vacuum are not included.

## Verification by program

```python
"""Screening and plasma oscillation of a relativistic degenerate electron gas.

Result under test (Hartree atomic units, c = 1/alpha):
    ks^2 = 4 kF eta / pi      Thomas-Fermi screening wavevector squared
    wp^2 = 4 pi n / eta       plasma frequency squared
kF: Fermi wavevector, n = kF^3/(3 pi^2): density, beta = kF/c,
eta = sqrt(1 + beta^2), vF = kF/eta: Fermi velocity.
The independent side is the RPA dielectric function of Dirac electrons,
integrated numerically with spinor overlaps, plus a nonlinear screening
problem and the current of a displaced Fermi sphere.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

c = 1.0 / const.fine_structure
bohr_pm = const.physical_constants["Bohr radius"][0] * 1e12
hartree_kev = const.physical_constants["Hartree energy in eV"][0] / 1e3


def energy(k2):
    """Dirac energy, rest energy included, from the squared wavevector."""
    return c * np.sqrt(k2 + c * c)


def gauss(number):
    """Gauss-Legendre nodes and weights on (0, 1)."""
    x, w = np.polynomial.legendre.leggauss(number)
    return 0.5 * (x + 1), 0.5 * w


def overlap_same(dot, e1, e2):
    """Spin-summed squared overlap, positive to positive energy."""
    return 1 + (c**2 * dot + c**4) / (e1 * e2)


def overlap_pair(k, x, q, e1, e2):
    """Spin-summed squared overlap of k and k+q, opposite energy signs.
    Written without the cancellation of nearly equal numbers."""
    dot = k * k + k * q * x
    top = c**4 * q**2 * (k**2 * (1 - x**2) + c**2)
    return top / (e1 * e2 * (e1 * e2 + c**2 * dot + c**4))


def eps_intraband(q, w, kF):
    """RPA dielectric function, positive-energy transitions only.
    Wavevectors are k-q/2 (occupied) and k+q/2 (empty)."""
    x, wx = gauss(80)
    t, wt = gauss(10)
    x, wx = x[:, None], wx[:, None]
    middle = np.sqrt(kF**2 - q**2 * (1 - x**2) / 4)
    k = middle + q * x * (t - 0.5)
    e_occ = energy(k**2 - k * q * x + q**2 / 4)
    e_emp = energy(k**2 + k * q * x + q**2 / 4)
    gap = 2 * c**2 * k * q * x / (e_occ + e_emp)
    f = overlap_same(k**2 - q**2 / 4, e_occ, e_emp)
    kernel = k**2 * f * 2 * gap / (w**2 - gap**2)
    chi = np.sum(wx * wt * q * x * kernel) / (4 * np.pi**2)
    return 1 - 4 * np.pi * chi / q**2


def eps_blocked_pairs(q, w, kF):
    """Dielectric contribution of pair transitions blocked by the gas."""
    x, wx = gauss(60)
    t, wt = gauss(60)
    x, wx = 2 * x[:, None] - 1, 2 * wx[:, None]
    k = kF * t
    e1, e2 = energy(k**2), energy(k**2 + 2 * k * q * x + q**2)
    gap = e1 + e2
    kernel = k**2 * overlap_pair(k, x, q, e1, e2)
    kernel = kernel * 2 * gap / (gap**2 - w**2)
    chi = np.sum(wx * wt * kF * kernel) / (4 * np.pi**2)
    return -4 * np.pi * chi / q**2


def dirac_states(kvec):
    """Eigenvectors of the 4x4 Dirac matrix, negative energies first."""
    sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                      [[1, 0], [0, -1]]])
    sk = np.einsum("i,ijk->jk", kvec, sigma)
    one = np.eye(2)
    h = np.block([[c**2 * one, c * sk], [c * sk, -c**2 * one]])
    return np.linalg.eigh(h)[1]


# Spinor overlaps: explicit diagonalization against the closed forms.
k1 = c * np.array([0.3, -0.5, 0.8])
dq = c * np.array([0.4, 0.7, -0.2])
k2 = k1 + dq
u1, u2 = dirac_states(k1), dirac_states(k2)
e1, e2 = energy(k1 @ k1), energy(k2 @ k2)
same = np.sum(abs(u2[:, 2:].conj().T @ u1[:, 2:])**2)
pair = np.sum(abs(u2[:, :2].conj().T @ u1[:, 2:])**2)
k1n, dqn = np.linalg.norm(k1), np.linalg.norm(dq)
assert abs(same - overlap_same(k1 @ k2, e1, e2)) < 1e-10
cosine = k1 @ dq / (k1n * dqn)
assert abs(pair - overlap_pair(k1n, cosine, dqn, e1, e2)) < 1e-10


def sphere_averages(kF):
    """Current per electron and per shift, and means of 1/g^3 and 1/g."""
    x, wx = gauss(60)
    t, wt = gauss(60)
    x, wx = 2 * x[:, None] - 1, wx[:, None]
    k = kF * t
    weight = 3 * wx * wt * t**2
    shift = 1e-4 * kF
    shifted2 = k**2 + 2 * k * x * shift + shift**2
    velocity = c**2 * (k * x + shift) / energy(shifted2)
    gamma = energy(k**2) / c**2
    return (np.sum(weight * velocity) / shift,
            np.sum(weight / gamma**3), np.sum(weight / gamma))


def screening_error(kF, ks):
    """Nonlinear Thomas-Fermi solution outside a weak charge, compared
    with exp(-ks r)/r; returns the largest relative deviation."""
    mu = energy(kF**2)
    n0 = kF**3 / (3 * np.pi**2)
    amplitude = 1e-3 * c**2 * kF**2 / mu * c**2 / c**2

    def rhs(t, y):
        phi = amplitude * y[0] / t
        local_k2 = ((mu + phi) / c)**2 - c**2
        dn = local_k2**1.5 / (3 * np.pi**2) - n0
        return np.vstack([y[1], 4 * np.pi * t * dn / (amplitude * ks**2)])

    t = np.linspace(1, 15, 300)
    guess = np.vstack([np.exp(1 - t), -np.exp(1 - t)])
    sol = solve_bvp(rhs, lambda a, b: np.array([a[0] - 1, b[0]]),
                    t, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    points = np.linspace(1, 5, 20)
    return np.max(abs(sol.sol(points)[0] / np.exp(1 - points) - 1))


print(f"speed of light c = {c:.6f} a.u.")
kF_metal = (9 * np.pi / 4)**(1 / 3) / 3.0
gases = [("rs=3", kF_metal), ("beta=0.5", 0.5 * c),
         ("beta=1", c), ("beta=10", 10 * c)]
for name, kF in gases:
    beta = kF / c
    eta = np.sqrt(1 + beta**2)
    n = kF**3 / (3 * np.pi**2)
    vF = kF / eta
    ks = np.sqrt(4 * kF * eta / np.pi)
    wp = np.sqrt(4 * np.pi * n / eta)

    # Static long-wavelength response, blocked pairs included.
    q = 1e-3 * kF
    eps0 = eps_intraband(q, 0.0, kF) + eps_blocked_pairs(q, 0.0, kF)
    ks_rpa = q * np.sqrt(eps0 - 1)
    assert abs(ks_rpa / ks - 1) < 1e-5

    # Kinetic dielectric function at a frequency above the continuum.
    s = 1.5
    kinetic = ks**2 / q**2 * (1 - s / 2 * np.log((s + 1) / (s - 1)))
    numeric = eps_intraband(q, s * vF * q, kF) - 1
    assert abs(numeric / kinetic - 1) < 1e-4

    # Plasmon: zero of the numerical dielectric function.
    q = 1e-3 * ks
    root = brentq(lambda r: eps_intraband(q, r * wp, kF),
                  0.5, 2, xtol=1e-13)
    assert abs(root - 1) < 1e-5
    q2 = 0.05 * ks
    root2 = brentq(lambda r: eps_intraband(q2, r * wp, kF),
                   0.5, 2, xtol=1e-13)
    slope = (root2**2 - 1) / 0.05**2
    assert abs(slope / 1.8 - 1) < 0.01

    # Pair transitions blocked by the gas: a correction of order alpha.
    pairs = -eps_blocked_pairs(q, wp, kF)
    full = brentq(lambda r: eps_intraband(q, r * wp, kF)
                  + eps_blocked_pairs(q, r * wp, kF), 0.5, 2, xtol=1e-13)
    assert 0 < pairs < 1 / c
    assert abs(full / root - 1 - pairs / 2) < 5e-6

    # Inverse mass of the displaced Fermi sphere.
    inverse_mass, mean_g3, mean_g1 = sphere_averages(kF)
    assert abs(inverse_mass * eta - 1) < 1e-6
    assert abs((mean_g3 + 2 * mean_g1) / 3 * eta - 1) < 1e-6

    print(f"[{name}] kF = {kF:.6g} 1/bohr, n = {n:.6g} 1/bohr^3")
    print(f"  beta = {beta:.6g}, eta = {eta:.8f}, eta-1 = {eta-1:.4e}")
    print(f"  vF = {vF:.6g} a.u., vF/c = {vF/c:.6f}")
    print(f"  ks formula = {ks:.6g}, RPA = {ks_rpa:.6g} 1/bohr")
    print(f"  1/ks = {1/ks:.6g} bohr, ks/kF = {ks/kF:.6f}")
    print(f"  wp formula = {wp:.6g}, RPA = {root*wp:.6g} hartree")
    print(f"  wp/mu (mu with rest energy) = {wp/(c*c*eta):.6g}")
    print(f"  without relativity: ks = {ks/np.sqrt(eta):.6g} 1/bohr,"
          f" wp = {wp*np.sqrt(eta):.6g} hartree")
    print(f"  dispersion coefficient from RPA = {slope:.4f} (no unit)")
    print(f"  blocked-pair reduction of epsilon = {pairs:.3e}")
    print(f"  sphere means: 1/gamma^3 = {mean_g3:.6f},"
          f" 1/gamma = {mean_g1:.6f}, inverse mass = {inverse_mass:.6f}")
    if name == "beta=1":
        deviation = screening_error(kF, ks)
        assert deviation < 2e-3
        print(f"  screening length = {bohr_pm/ks:.5g} pm")
        print(f"  plasmon energy = {wp*hartree_kev:.5g} keV")
        print(f"  nonlinear screening, max deviation = {deviation:.2e}")

# Ultrarelativistic limits, approached by the numerical response.
limit_k = np.sqrt(4 / (np.pi * c))
limit_w = np.sqrt(4 / (3 * np.pi * c))
assert abs(ks_rpa / kF / limit_k - 1) < 0.01
assert abs(root * wp / energy(kF**2) / limit_w - 1) < 0.01
print(f"large-beta limits: ks/kF = {limit_k:.6f}, wp/mu = {limit_w:.6f}")
print("all assertions hold")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
[rs=3] kF = 0.639719 1/bohr, n = 0.00884194 1/bohr^3
  beta = 0.00466826, eta = 1.00001090, eta-1 = 1.0896e-05
  vF = 0.639712 a.u., vF/c = 0.004668
  ks formula = 0.90251, RPA = 0.90251 1/bohr
  1/ks = 1.10802 bohr, ks/kF = 1.410791
  wp formula = 0.333332, RPA = 0.333332 hartree
  wp/mu (mu with rest energy) = 1.77502e-05
  without relativity: ks = 0.902505 1/bohr, wp = 0.333333 hartree
  dispersion coefficient from RPA = 1.8053 (no unit)
  blocked-pair reduction of epsilon = 7.877e-11
  sphere means: 1/gamma^3 = 0.999980, 1/gamma = 0.999993, inverse mass = 0.999989
[beta=0.5] kF = 68.518 1/bohr, n = 10864.1 1/bohr^3
  beta = 0.5, eta = 1.11803399, eta-1 = 1.1803e-01
  vF = 61.2844 a.u., vF/c = 0.447214
  ks formula = 9.87609, RPA = 9.87609 1/bohr
  1/ks = 0.101255 bohr, ks/kF = 0.144139
  wp formula = 349.441, RPA = 349.441 hartree
  wp/mu (mu with rest energy) = 0.0166437
  without relativity: ks = 9.34023 1/bohr, wp = 369.489 hartree
  dispersion coefficient from RPA = 1.7997 (no unit)
  blocked-pair reduction of epsilon = 7.574e-05
  sphere means: 1/gamma^3 = 0.815958, 1/gamma = 0.933662, inverse mass = 0.894427
[beta=1] kF = 137.036 1/bohr, n = 86912.7 1/bohr^3
  beta = 1, eta = 1.41421356, eta-1 = 4.1421e-01
  vF = 96.8991 a.u., vF/c = 0.707107
  ks formula = 15.7083, RPA = 15.7083 1/bohr
  1/ks = 0.0636605 bohr, ks/kF = 0.114629
  wp formula = 878.798, RPA = 878.799 hartree
  wp/mu (mu with rest energy) = 0.0330906
  without relativity: ks = 13.2091 1/bohr, wp = 1045.07 hartree
  dispersion coefficient from RPA = 1.7992 (no unit)
  blocked-pair reduction of epsilon = 3.612e-04
  sphere means: 1/gamma^3 = 0.522800, 1/gamma = 0.799260, inverse mass = 0.707107
  screening length = 3.3688 pm
  plasmon energy = 23.913 keV
  nonlinear screening, max deviation = 1.25e-04
[beta=10] kF = 1370.36 1/bohr, n = 8.69127e+07 1/bohr^3
  beta = 10, eta = 10.04987562, eta-1 = 9.0499e+00
  vF = 136.356 a.u., vF/c = 0.995037
  ks formula = 132.42, RPA = 132.42 1/bohr
  1/ks = 0.00755174 bohr, ks/kF = 0.096631
  wp formula = 10424.8, RPA = 10424.8 hartree
  wp/mu (mu with rest energy) = 0.0552378
  without relativity: ks = 41.7708 1/bohr, wp = 33048.1 hartree
  dispersion coefficient from RPA = 1.7997 (no unit)
  blocked-pair reduction of epsilon = 3.405e-03
  sphere means: 1/gamma^3 = 0.006010, 1/gamma = 0.146251, inverse mass = 0.099504
large-beta limits: ks/kF = 0.096391, wp/mu = 0.055652
all assertions hold
```
